# Semigrand Monte Carlo of Coherent Alloy Films with Normal-Cell Moves: a numerical check

```python
"""
Result under test: semigrand Monte Carlo of a coherent film at fixed in-plane cell.
Target density: L^N exp(-beta*(U + P*A*L - dmu*N_B)), L = cell height, A = area,
N = atoms, P = normal pressure, dmu = configurational exchange potential mu_B-mu_A.
Atom move/flip: min(1, exp(-beta*(dU - dmu*dN_B))).
Affine height move: min(1, exp(-beta*(dU + P*A*dL) + N*log(L'/L))).
Example: Keating model of SiGe (A=Si, B=Ge) on Si(001); energies eV, lengths nm.
The three-atom ring test uses reduced units with kT = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(20240)
KB = const.k / const.e
NM2 = 1e-18 / const.e               # N/m to eV/nm^2
GPA = const.e * 1e18                # eV/nm^3 to GPa (e*1e27 Pa / 1e9)
A_SI, A_GE = 0.543, 0.566           # rough lattice constants, nm
AL_SI, AL_GE = 48.0, 39.0           # rough stretching constants, N/m
BE_SI, BE_GE = 14.0, 12.0           # rough bending constants, N/m
D_SI, D_GE = A_SI * np.sqrt(3) / 4, A_GE * np.sqrt(3) / 4
I6, J6 = np.array([0, 0, 0, 1, 1, 2]), np.array([1, 2, 3, 2, 3, 3])


# ---------- three-atom ring: quadrature against all proposal variants ----------
RING_K, RING_J, RING_P, RING_MU = 25.0, 0.5, 0.8, 0.6


def ring_energy(z, length, s):
    gap = np.roll(z, -1, axis=0) - z
    gap[-1] += length
    sn = np.roll(s, -1, axis=0)
    return (0.5 * RING_K * (gap - 1 - 0.1 * (s + sn))**2 + RING_J * s * sn).sum(0)


def ring_quadrature():
    g = np.linspace(0, 2.4, 49)
    g1, g2, g3 = [a.ravel() for a in np.meshgrid(g, g, g, indexing="ij")]
    length = g1 + g2 + g3
    z = np.array([0 * g1, g1, g1 + g2])
    norm = sum_l = sum_n = 0.0
    for code in range(8):
        s = np.array([(code >> i) & 1 for i in range(3)], float)[:, None]
        # the factor length is the range of the free translation of the ring
        w = length * np.exp(-ring_energy(z, length, s) - RING_P * length
                            + RING_MU * s.sum())
        norm += w.sum()
        sum_l += (w * length).sum()
        sum_n += w.sum() * s.sum()
    return sum_l / norm, sum_n / norm


def ring_mc(height_map, species_first, reps=4000, sweeps=330, equil=50):
    ar = np.arange(reps)
    zeta = np.arange(3)[:, None] / 3
    length = np.full(reps, 3.2)
    z = zeta * length
    s = (rng.random((3, reps)) < 0.5).astype(float)
    e = ring_energy(z, length, s)
    out = []
    for t in range(sweeps):
        for _ in range(3):
            zt = z.copy()
            zt[rng.integers(3, size=reps), ar] += rng.uniform(-0.4, 0.4, reps)
            en = ring_energy(zt, length, s)
            ok = np.log(rng.random(reps)) < e - en
            z, e = np.where(ok, zt, z), np.where(ok, en, e)
        for _ in range(2):
            ratio, valid = np.ones(reps), np.ones(reps, bool)
            if species_first:
                source = (rng.random(reps) < 0.5).astype(float)
                match = s == source
                key = np.where(match, rng.random((3, reps)), -1.0)
                pick = key.argmax(0)
                n_source = match.sum(0)
                valid = n_source > 0
                ratio = np.maximum(n_source, 1) / (3 - n_source + 1)
            else:
                pick = rng.integers(3, size=reps)
            st = s.copy()
            st[pick, ar] = 1 - st[pick, ar]
            en = ring_energy(z, length, st)
            arg = e - en + RING_MU * (st.sum(0) - s.sum(0)) + np.log(ratio)
            ok = valid & (np.log(rng.random(reps)) < arg)
            s, e = np.where(ok, st, s), np.where(ok, en, e)
        if height_map == "log":
            new, power = length * np.exp(rng.uniform(-0.2, 0.2, reps)), 4
        else:
            new = length + rng.uniform(-0.6, 0.6, reps)
            power = 3 if height_map == "affine" else 1
        zt = z + zeta * (new - length) if height_map == "rigid" else z * new / length
        en = ring_energy(zt, new, s)
        arg = e - en - RING_P * (new - length) + power * np.log(new / length)
        ok = np.log(rng.random(reps)) < arg
        z, e, length = np.where(ok, zt, z), np.where(ok, en, e), np.where(ok, new, length)
        if t >= equil:
            out.append((length.mean(), s.sum(0).mean()))
    return np.mean(out, axis=0)


ring_exact = ring_quadrature()
ring_runs = [ring_mc("affine", False), ring_mc("log", True), ring_mc("rigid", False)]
for run in ring_runs:
    # one unit of error in the exponent would move the mean length by about 0.04
    assert abs(run[0] - ring_exact[0]) < 0.006, (run, ring_exact)
    assert abs(run[1] - ring_exact[1]) < 0.012, (run, ring_exact)


# ---------- Keating crystal ----------
def build(n):
    fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    basis = np.array(fcc + [(x + 1, y + 1, z + 1) for x, y, z in fcc])
    cells = [(i, j, k) for i in range(n) for j in range(n) for k in range(n)]
    xyz = np.array([4 * np.array(c) + b for c in cells for b in basis])
    index = {tuple(int(v) for v in p): i for i, p in enumerate(xyz)}
    dirs = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])
    nbr = np.zeros((4, len(xyz)), int)
    vec = np.zeros((4, len(xyz), 3))
    for i, p in enumerate(xyz):
        sign = 1 if i % 8 < 4 else -1
        for a in range(4):
            nbr[a, i] = index[tuple(int(v) for v in (p + sign * dirs[a]) % (4 * n))]
            vec[a, i] = sign * dirs[a] / 4
    return nbr, vec


def couplings(sc, sn):
    """Bond lengths and energy weights from centre and neighbour species (0 or 1)."""
    both = sc + sn
    d = D_SI + 0.5 * (D_GE - D_SI) * both
    al = NM2 * (AL_SI + 0.5 * (AL_GE - AL_SI) * both)
    be = NM2 * (BE_SI + 0.25 * (BE_GE - BE_SI) * (both[I6] + both[J6]))
    dd = d[I6] * d[J6]
    return d, 3 / 16 * al / d**2, dd, 3 / 8 * be / dd


def terms(sites, u, sp, cell, lattice):
    nbr, vec = lattice
    nb = nbr[:, sites]
    v = u[nb] - u[sites] + vec[:, sites][..., None] * cell
    d, ws, dd, wb = couplings(sp[sites], sp[nb])
    return v, ws, (v * v).sum(2) - d * d, wb, (v[I6] * v[J6]).sum(2) + dd / 3


def energy(sites, u, sp, cell, lattice):
    v, ws, stretch, wb, bend = terms(sites, u, sp, cell, lattice)
    return (ws * stretch**2).sum(0) + (wb * bend**2).sum(0)


def strain_derivative(u, sp, cell, lattice):
    v, ws, stretch, wb, bend = terms(np.arange(len(u)), u, sp, cell, lattice)
    return (4 * (ws * stretch)[:, :, None] * v * v).sum((0, 1)) \
        + (4 * (wb * bend)[:, :, None] * v[I6] * v[J6]).sum((0, 1))


def moduli(x):
    a = A_SI + x * (A_GE - A_SI)
    al, be = AL_SI + x * (AL_GE - AL_SI), BE_SI + x * (BE_GE - BE_SI)
    c11, c12 = (al + 3 * be) / a, (al - be) / a          # N/m / nm = GPa
    return a, c11, c12, c11 + c12 - 2 * c12**2 / c11


small = build(1)
all8 = np.arange(8)


def strained_energy(u, sp, cell, strain):
    f = 1 + np.array(strain)[:, None]
    return energy(all8, u * f, sp, cell * f, small).sum(0)


# elastic constants from energy curvature
u0, s0, cell0 = np.zeros((8, 3, 1)), np.zeros((8, 1)), np.full((3, 1), A_SI)
h = 1e-3
curv = (strained_energy(u0, s0, cell0, (0, 0, h)) + strained_energy(u0, s0, cell0, (0, 0, -h))
        - 2 * strained_energy(u0, s0, cell0, (0, 0, 0)))[0] / h**2
cross = sum(p * q * strained_energy(u0, s0, cell0, (p * h, q * h, 0))[0]
            for p in (1, -1) for q in (1, -1)) / (4 * h**2)
c11_num, c12_num = curv / A_SI**3 * GPA * 1e0, cross / A_SI**3 * GPA
assert abs(c11_num / moduli(0)[1] - 1) < 1e-3
assert abs(c12_num / moduli(0)[2] - 1) < 1e-3

# virial derivative against finite differences in a disordered configuration
ur = rng.normal(0, 0.01, (8, 3, 5))
sr = (rng.random((8, 5)) < 0.5).astype(float)
cr = np.full((3, 5), A_SI)
for axis in range(3):
    strain = np.eye(3)[axis] * 1e-5
    fd = (strained_energy(ur, sr, cr, strain) - strained_energy(ur, sr, cr, -strain)) / 2e-5
    assert np.allclose(fd, strain_derivative(ur, sr, cr, small)[axis], rtol=1e-5, atol=1e-5)


def run_mc(n, temp, dmu, power, x_start, sweeps, equil, every):
    """Independent replicas along the last axis; normal pressure is zero."""
    lattice = build(n)
    nbr = lattice[0]
    nc, num, reps = n**3, 8 * n**3, len(temp)
    beta, sites = 1 / (KB * temp), np.arange(num)
    u = np.zeros((num, 3, reps))
    sp = (rng.random((num, reps)) < x_start).astype(float)
    cell = np.full((3, reps), A_SI)
    cell[2] *= 1.01
    e = energy(sites, u, sp, cell, lattice)
    width = 0.013 * np.sqrt(temp / 900)
    c_width = 2 * A_SI * np.sqrt(KB * temp / (moduli(0)[1] / GPA * nc * A_SI**3))
    xs, cs, sig = [], [], []
    flips, tries, cell_ok = np.zeros(reps), np.zeros(reps), np.zeros(reps)
    for t in range(sweeps):
        for b in range(8):
            # equal basis sites in different cells share no energy term
            moved = np.arange(nc) * 8 + b
            touched = np.concatenate([moved[None], nbr[:, moved]]).ravel()
            ut, st = u.copy(), sp.copy()
            ut[moved] += width * rng.uniform(-1, 1, (nc, 3, reps))
            flip = rng.random((nc, reps)) < 0.5
            st[moved] = np.where(flip, 1 - sp[moved], sp[moved])
            en, eo = energy(touched, ut, st, cell, lattice), e[touched]
            de = (en - eo).reshape(5, nc, reps).sum(0)
            arg = -beta * (de - dmu * (st[moved] - sp[moved]))
            ok = rng.random((nc, reps)) < np.exp(np.minimum(arg, 0))
            u[moved] = np.where(ok[:, None], ut[moved], u[moved])
            sp[moved] = np.where(ok, st[moved], sp[moved])
            e[touched] = np.where(np.tile(ok, (5, 1)), en, eo)
            flips += (ok & flip).sum(0)
            tries += flip.sum(0)
        for _ in range(2):
            ct, ut = cell.copy(), u.copy()
            ct[2] += c_width * rng.uniform(-1, 1, reps)
            ratio = ct[2] / cell[2]
            ut[:, 2] *= ratio
            en = energy(sites, ut, sp, ct, lattice)
            arg = -beta * (en.sum(0) - e.sum(0)) + power * np.log(ratio)
            ok = rng.random(reps) < np.exp(np.minimum(arg, 0))
            u, cell, e = np.where(ok, ut, u), np.where(ok, ct, cell), np.where(ok, en, e)
            cell_ok += ok / 2
        if t >= equil and t % every == 0:
            vol = nc * cell.prod(0)
            xs.append(sp.mean(0))
            cs.append(cell[2].copy())
            sig.append((strain_derivative(u, sp, cell, lattice) - num / beta) / vol * GPA)
    return np.array(xs), np.array(cs), np.array(sig), flips / tries, cell_ok / sweeps


def mean_err(samples):
    m = samples.mean(0)
    return m.mean(), m.std(ddof=1) / np.sqrt(len(m))


# ---------- sum over all occupations of the eight-atom cell ----------
OCC = ((np.arange(256)[None] >> np.arange(8)[:, None]) & 1).astype(float)
N_GE = OCC.sum(0)


def minima(a_sub, force=0.0):
    """Minimise U + force*c over seven atoms and the height c, for each occupation."""
    nbr, vec = small
    m = np.zeros((4, 8, 3, 23))          # bond vector = m @ (positions, c, 1)
    for a in range(4):
        for i in range(8):
            for k in range(3):
                for atom, sign in ((nbr[a, i], 1), (i, -1)):
                    if atom > 0:
                        m[a, i, k, 3 * (atom - 1) + k] += sign
                if k == 2:
                    m[a, i, k, 21] = vec[a, i, k]
                else:
                    m[a, i, k, 22] = vec[a, i, k] * a_sub
    q1 = np.einsum("aikp,aikq->aipq", m, m).reshape(32, 23, 23)
    q2 = np.einsum("aikp,aikq->aipq", m[I6], m[J6]).reshape(48, 23, 23)
    quad = np.concatenate([q1, 0.5 * (q2 + q2.transpose(0, 2, 1))])
    d, ws, dd, wb = couplings(OCC, OCC[nbr])
    w = np.concatenate([ws.reshape(32, 256), wb.reshape(48, 256)]).T
    target = np.concatenate([(d * d).reshape(32, 256), -dd.reshape(48, 256) / 3]).T
    q = np.zeros((256, 23))
    q[:, 21], q[:, 22] = 1.02 * a_sub, 1.0
    for _ in range(12):
        qq = np.tensordot(q, quad, (1, 2))
        r = (qq * q[:, None]).sum(2) - target
        grad = 4 * np.einsum("nk,nkp->np", w * r, qq)[:, :22]
        grad[:, 21] += force
        hess = 8 * (qq * w[:, :, None]).transpose(0, 2, 1) @ qq \
            + 4 * np.tensordot(w * r, quad, (1, 0))
        hess = hess[:, :22, :22]
        e_min, c_min = (w * r * r).sum(1) + force * q[:, 21], q[:, 21].copy()
        q[:, :22] -= np.linalg.solve(hess, grad[..., None])[..., 0]
    assert np.abs(grad).max() < 1e-6
    assert np.linalg.eigvalsh(hess).min() > 0
    return e_min, np.linalg.slogdet(hess)[1], c_min, hess


def occupation_sum(found, temp, dmu):
    e_min, logdet, c_min, _ = found
    lw = -(e_min - dmu * N_GE) / (KB * temp) - 0.5 * logdet + np.log(c_min)
    top = lw.max()
    p = np.exp(lw - top)
    return top + np.log(p.sum()), (p * N_GE).sum() / p.sum() / 8


T, DMU, STEP = 900.0, -0.06, 0.02
T_LOW, DMU_LOW = 300.0, 0.02
on_si = minima(A_SI)
F = 0.05
up, down = minima(A_SI, F), minima(A_SI, -F)
x_low_sum = occupation_sum(on_si, T_LOW, DMU_LOW)[1]
c_low_sum = -KB * T_LOW * (occupation_sum(up, T_LOW, DMU_LOW)[0]
                           - occupation_sum(down, T_LOW, DMU_LOW)[0]) / (2 * F)
x_high_sum = occupation_sum(on_si, T, DMU)[1]

sizes = [320, 120, 120, 120]
temp8 = np.repeat([T_LOW, T, T, T], sizes)
dmu8 = np.repeat([DMU_LOW, DMU, DMU + STEP, DMU - STEP], sizes)
x8, c8, _, _, _ = run_mc(1, temp8, dmu8, np.full(680, 8.0), 0.35, 420, 80, 2)
low, mid, plus, minus = slice(0, 320), slice(320, 440), slice(440, 560), slice(560, 680)
x_low, ex_low = mean_err(x8[:, low])
c_low, ec_low = mean_err(c8[:, low])
x_mid, ex_mid = mean_err(x8[:, mid])
c_mid, ec_mid = mean_err(c8[:, mid])
# allowances beyond sampling error cover higher anharmonic terms of the sum
assert abs(x_low - x_low_sum) < 4 * ex_low + 0.004, (x_low, x_low_sum)
assert abs(c_low - c_low_sum) < 4 * ec_low + 1e-4, (c_low, c_low_sum, ec_low)
assert abs(x_mid - x_high_sum) < 4 * ex_mid + 0.015, (x_mid, x_high_sum)
chi = 8 * x8[:, mid].var() / (KB * T)
chi_slope = (x8[:, plus].mean() - x8[:, minus].mean()) / (2 * STEP)
assert abs(chi / chi_slope - 1) < 0.12, (chi, chi_slope)

# coherence shift of the exchange potential, sum over occupations against continuum
X0 = 0.3
a0, _, _, m0 = moduli(X0)
x_match = occupation_sum(minima(a0), T, DMU)[1]
shift_sum = brentq(lambda y: occupation_sum(on_si, T, y)[1] - x_match, -0.5, 0.5) - DMU
shift_cont = 2 * (a0**3 / 8) * (m0 / GPA) * ((A_GE - A_SI) / a0)**2 * X0
# linear elasticity with constant moduli is itself good only to this order
assert abs(shift_sum / shift_cont - 1) < 0.2, (shift_sum, shift_cont)

# ---------- production: alloy, pure Si reference, alloy without the logarithm ----------
G = 20
x64, c64, s64, flip_rate, cell_rate = run_mc(
    2, np.full(3 * G, T), np.repeat([DMU, -50.0, DMU], G),
    np.repeat([64.0, 64.0, 0.0], G), np.repeat([0.3, 0.0, 0.3], G), 800, 140, 3)
alloy, ref, wrong = slice(0, G), slice(G, 2 * G), slice(2 * G, 3 * G)
x, ex = mean_err(x64[:, alloy])
c, ec = mean_err(c64[:, alloy])
c_ref, ec_ref = mean_err(c64[:, ref])
x_w, ex_w = mean_err(x64[:, wrong])
c_w, ec_w = mean_err(c64[:, wrong])
szz, eszz = mean_err(s64[:, 2, alloy])
szz_w, eszz_w = mean_err(s64[:, 2, wrong])
spar, espar = mean_err(s64[:, :2, alloy].mean(1))
spar_ref, espar_ref = mean_err(s64[:, :2, ref].mean(1))
ideal = -64 * KB * T * (1 / (8 * A_SI**2 * c64[:, wrong])).mean() * GPA
assert x64[:, ref].max() == 0
assert abs(szz) < 4.5 * eszz, (szz, eszz)
assert abs(szz_w - ideal) < 4.5 * eszz_w, (szz_w, ideal, eszz_w)
assert szz_w < -5 * eszz_w
assert c - c_w > 4 * np.hypot(ec, ec_w)

a_x, c11, c12, m_x = moduli(x)
misfit = (A_SI - a_x) / a_x
c_cont = a_x * (1 - 2 * c12 / c11 * misfit)
s_cont = m_x * misfit
# static linear estimates omit thermal softening and nonlinear elasticity
assert abs((c - c_ref) / (c_cont - A_SI) - 1) < 0.15, (c, c_ref, c_cont)
assert abs((spar - spar_ref) / s_cont - 1) < 0.2, (spar, spar_ref, s_cont)

# ---------- sizes of neglected effects ----------
MASS_SI, MASS_GE = 28.1, 72.6       # rough atomic masses, u
trace = [np.trace(on_si[3][i][:3, :3]) / NM2 for i in (0, 255)]
quantum = [const.hbar**2 * tr / (24 * const.k * T * mass * const.atomic_mass) / const.e
           for tr, mass in zip(trace, (MASS_SI, MASS_GE))]
dx_quantum = -chi * (quantum[1] - quantum[0])
MIXING = 0.010                      # rough non-elastic mixing parameter, eV
dx_mix = -chi * MIXING * (1 - 2 * x)
EXPANSION_GAP = 2.5e-6              # rough Ge minus Si expansion coefficient, 1/K
thermal_misfit = EXPANSION_GAP * x * (T - 300)
burgers, nu = A_SI / np.sqrt(2), c12 / (c11 + c12)
pref = burgers * (1 - nu / 4) / (8 * np.pi * (1 + nu) * abs(misfit) * 0.5)
h_crit = 20.0
for _ in range(300):
    h_crit = pref * (np.log(h_crit / burgers) + 1)
assert abs(h_crit - pref * (np.log(h_crit / burgers) + 1)) < 1e-8
SURFACE_STRESS = 1.0                # rough, N/m
D0, E_DIFF, HOUR = 500.0, 4.7, 3600.0   # rough Si self-diffusion, cm^2/s and eV
diff_len = np.sqrt(D0 * np.exp(-E_DIFF / (KB * T)) * HOUR) * 1e7
mass_term = 1.5 * KB * T * np.log(MASS_GE / MASS_SI)

print("RING TEST (reduced units, kT=1): mean length, mean N_B")
print(f" quadrature                      {ring_exact[0]:.4f} {ring_exact[1]:.4f}")
for name, run in zip(("affine, exponent N=3, random atom", "log step, exponent 4, species first",
                      "rigid planes, exponent 1"), ring_runs):
    print(f" {name}: {run[0]:.4f} {run[1]:.4f}")
print(f"INPUT lattice constants Si, Ge: {A_SI} {A_GE} nm (rough)")
print(f"INPUT stretch constants Si, Ge: {AL_SI} {AL_GE} N/m (rough)")
print(f"INPUT bend constants Si, Ge: {BE_SI} {BE_GE} N/m (rough)")
print(f"Si C11, C12 from energy curvature: {c11_num:.1f} {c12_num:.1f} GPa")
print(f"8 ATOMS, {T_LOW:.0f} K, dmu* = {DMU_LOW} eV")
print(f" Ge fraction: MC {x_low:.4f} +- {ex_low:.4f}, occupation sum {x_low_sum:.4f}")
print(f" normal constant: MC {c_low:.5f} +- {ec_low:.5f}, sum {c_low_sum:.5f} nm")
print(f"8 ATOMS, {T:.0f} K, dmu* = {DMU} eV")
print(f" Ge fraction: MC {x_mid:.4f} +- {ex_mid:.4f}, occupation sum {x_high_sum:.4f}")
print(f" normal constant: MC {c_mid:.5f} +- {ec_mid:.5f} nm")
print(f" dx/dmu: fluctuations {chi:.2f}, slope over +-{STEP} eV {chi_slope:.2f} 1/eV")
print(f"COHERENCE, substrate matched at x0={X0}: a = {a0:.4f} nm")
print(f" Ge fraction at same dmu*: matched {x_match:.4f}, on Si {x_high_sum:.4f}")
print(f" dmu shift: occupation sum {1e3*shift_sum:.1f}, continuum {1e3*shift_cont:.1f} meV")
print(f"64-ATOM FILM, {T:.0f} K, kT = {KB*T:.5f} eV, dmu* = {DMU} eV, {G} replicas/group")
print(f" mass term in dmu*: {mass_term:.4f} eV; physical dmu: {DMU-mass_term:.4f} eV")
print(f" acceptance: flip {flip_rate[alloy].mean():.3f}, height {cell_rate[alloy].mean():.3f}")
print(f" Ge fraction: {x:.4f} +- {ex:.4f}")
print(f" normal constant, alloy: {c:.5f} +- {ec:.5f} nm")
print(f" normal constant, pure Si: {c_ref:.5f} +- {ec_ref:.5f} nm")
print(f" excess over pure Si: MC {c-c_ref:.5f}, continuum {c_cont-A_SI:.5f} nm")
print(f" in-plane misfit strain: {100*misfit:.3f} %")
print(f" C11, C12, biaxial modulus at x: {c11:.1f} {c12:.1f} {m_x:.1f} GPa")
print(f" in-plane stress, alloy: {spar:.3f} +- {espar:.3f} GPa")
print(f" in-plane stress, pure Si: {spar_ref:.3f} +- {espar_ref:.3f} GPa")
print(f" difference: MC {spar-spar_ref:.3f}, continuum {s_cont:.3f} GPa")
print(f" normal stress: {szz:.3f} +- {eszz:.3f} GPa")
print("LOGARITHM OMITTED")
print(f" normal stress: MC {szz_w:.3f} +- {eszz_w:.3f}, -NkT<1/V> = {ideal:.3f} GPa")
print(f" Ge fraction {x_w:.4f} +- {ex_w:.4f}; normal constant {c_w:.5f} +- {ec_w:.5f} nm")
print("NEGLECTED EFFECTS")
print(f" quantum free energy Si, Ge: {1e3*quantum[0]:.2f} {1e3*quantum[1]:.2f} meV/atom")
print(f" resulting change of Ge fraction: {dx_quantum:+.4f}")
print(f" mixing parameter {1e3*MIXING:.0f} meV (rough): change of Ge fraction {dx_mix:+.4f}")
print(f" expansion gap {EXPANSION_GAP:.1e} 1/K (rough): extra misfit {100*thermal_misfit:.3f} %")
print(f" critical thickness for misfit dislocations: {h_crit:.1f} nm")
print(f" surface stress {SURFACE_STRESS} N/m (rough) / that thickness: "
      f"{SURFACE_STRESS/h_crit:.3f} GPa")
print(f" cell size, 64 minus 8 atoms: x {x-x_mid:+.4f}, c {c-c_mid:+.5f} nm")
print(f" diffusion inputs (rough): {D0:.0f} cm2/s, {E_DIFF} eV, {HOUR:.0f} s")
print(f" bulk diffusion length: {diff_len:.1e} nm")
print("ALL CHECKS PASSED")
```

Output:

```
RING TEST (reduced units, kT=1): mean length, mean N_B
 quadrature                      3.2418 1.5015
 affine, exponent N=3, random atom: 3.2411 1.5006
 log step, exponent 4, species first: 3.2408 1.5001
 rigid planes, exponent 1: 3.2396 1.4986
INPUT lattice constants Si, Ge: 0.543 0.566 nm (rough)
INPUT stretch constants Si, Ge: 48.0 39.0 N/m (rough)
INPUT bend constants Si, Ge: 14.0 12.0 N/m (rough)
Si C11, C12 from energy curvature: 165.7 62.6 GPa
8 ATOMS, 300 K, dmu* = 0.02 eV
 Ge fraction: MC 0.4734 +- 0.0012, occupation sum 0.4723
 normal constant: MC 0.55988 +- 0.00007, sum 0.55988 nm
8 ATOMS, 900 K, dmu* = -0.06 eV
 Ge fraction: MC 0.3152 +- 0.0019, occupation sum 0.3155
 normal constant: MC 0.55098 +- 0.00016 nm
 dx/dmu: fluctuations 2.58, slope over +-0.02 eV 2.60 1/eV
COHERENCE, substrate matched at x0=0.3: a = 0.5499 nm
 Ge fraction at same dmu*: matched 0.3719, on Si 0.3155
 dmu shift: occupation sum 20.9, continuum 23.2 meV
64-ATOM FILM, 900 K, kT = 0.07756 eV, dmu* = -0.06 eV, 20 replicas/group
 mass term in dmu*: 0.1104 eV; physical dmu: -0.1704 eV
 acceptance: flip 0.299, height 0.633
 Ge fraction: 0.3228 +- 0.0012
 normal constant, alloy: 0.55060 +- 0.00010 nm
 normal constant, pure Si: 0.53838 +- 0.00009 nm
 excess over pure Si: MC 0.01222, continuum 0.01296 nm
 in-plane misfit strain: -1.349 %
 C11, C12, biaxial modulus at x: 154.7 57.7 169.4 GPa
 in-plane stress, alloy: -1.332 +- 0.010 GPa
 in-plane stress, pure Si: 0.851 +- 0.009 GPa
 difference: MC -2.183, continuum -2.285 GPa
 normal stress: -0.013 +- 0.024 GPa
LOGARITHM OMITTED
 normal stress: MC -0.592 +- 0.023, -NkT<1/V> = -0.615 GPa
 Ge fraction 0.3104 +- 0.0015; normal constant 0.54804 +- 0.00010 nm
NEGLECTED EFFECTS
 quantum free energy Si, Ge: 3.92 1.17 meV/atom
 resulting change of Ge fraction: +0.0071
 mixing parameter 10 meV (rough): change of Ge fraction -0.0091
 expansion gap 2.5e-06 1/K (rough): extra misfit 0.048 %
 critical thickness for misfit dislocations: 6.3 nm
 surface stress 1.0 N/m (rough) / that thickness: 0.158 GPa
 cell size, 64 minus 8 atoms: x +0.0076, c -0.00037 nm
 diffusion inputs (rough): 500 cm2/s, 4.7 eV, 3600 s
 bulk diffusion length: 9.3e-04 nm
ALL CHECKS PASSED
```
